# Conservative view-factor matrices for partial-sticking flux in a trench: a numerical check

```python
"""
Partial-sticking particle transport in a long trench (free molecular flow).

Result under test: with strip lengths a_i and view factors F_ij obeying
a_i F_ij = a_j F_ji and sum_j F_ij = 1 (opening included), the solution of
    arrival_i = sum_j F_ij emission_j,
    emission = 1 on the opening, (1 - s) * arrival on the surfaces,
conserves particles: deposited + escaped = incoming.
Fluxes are relative to the incoming flux; s is the sticking probability.
An exchange matrix is a_i F_ij, in nm. Depth is measured from the opening.
The program also tests a positive symmetric scaling that enforces both rules
on an approximate matrix, and compares the solution with particle tracing.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def make_mesh(width, depth, level):
    """Closed loop: opening, right wall, floor, left wall."""
    n_flat, n_wall = 10 * level, 24 * level
    corners = np.array([[0, 0], [width, 0], [width, depth], [0, depth]], float)
    nodes, face = [], []
    for k, count in enumerate([n_flat, n_wall, n_flat, n_wall]):
        p, q = corners[k], corners[(k + 1) % 4]
        for m in range(count):
            nodes.append(p + (q - p) * m / count)
            face.append(k)
    nodes, face = np.array(nodes), np.array(face)
    edge = np.roll(nodes, -1, axis=0) - nodes
    length = np.hypot(edge[:, 0], edge[:, 1])
    return nodes, edge, length, face


def string_exchange(nodes, face):
    """Exact strip-to-strip exchange from crossed minus uncrossed strings."""
    diff = nodes[:, None, :] - nodes[None, :, :]
    r = np.hypot(diff[..., 0], diff[..., 1])
    r_end_start = np.roll(r, -1, axis=0)
    r_start_end = np.roll(r, -1, axis=1)
    r_end_end = np.roll(r_end_start, -1, axis=1)
    exchange = 0.5 * (r + r_end_end - r_start_end - r_end_start)
    return np.where(face[:, None] != face[None, :], exchange, 0.0)


def midpoint_factors(nodes, edge, length, face):
    """Approximate factors: strip i is replaced by its midpoint."""
    middle = nodes + 0.5 * edge
    tangent = edge / length[:, None]
    ray = nodes[None, :, :] - middle[:, None, :]
    ray /= np.hypot(ray[..., 0], ray[..., 1])[..., None]
    sine = np.einsum('ijk,ik->ij', ray, tangent)
    factor = 0.5 * (sine - np.roll(sine, -1, axis=1))
    return np.where(face[:, None] != face[None, :], factor, 0.0)


def enforce(symmetric, length):
    """Scale S_ij by exp(x_i + x_j) until the row sums equal length."""
    x = np.zeros(len(length))

    def scaled(y):
        return symmetric * np.exp(y[:, None] + y[None, :])

    def potential(y):
        return 0.5 * scaled(y).sum() - length @ y

    for iteration in range(60):
        matrix = scaled(x)
        rows = matrix.sum(axis=1)
        gradient = rows - length
        if np.max(np.abs(gradient / length)) < 1e-12:
            return matrix, x, iteration
        step = np.linalg.solve(np.diag(rows) + matrix, -gradient)
        t, start = 1.0, potential(x)
        slack = 1e-12 * (1 + abs(start))
        while potential(x + t * step) > start + 1e-4 * t * (gradient @ step) + slack:
            t *= 0.5
        x = x + t * step
    raise RuntimeError("scaling did not converge")


def solve_gather(factor, is_open, s):
    """Arrival and emission from the receiving-side equation."""
    source = is_open.astype(float)
    reflect = np.where(is_open, 0.0, 1.0 - s)
    system = np.eye(len(source)) - factor * reflect[None, :]
    arrival = np.linalg.solve(system, factor @ source)
    return arrival, source + reflect * arrival


def solve_scatter(factor, length, is_open, s):
    """Arrival from counts sent out by each emitter."""
    source = is_open.astype(float)
    reflect = np.where(is_open, 0.0, 1.0 - s)
    system = np.eye(len(source)) - factor.T * reflect[None, :]
    return np.linalg.solve(system, factor.T @ (length * source)) / length


def budget(arrival, length, is_open, s):
    """Deposited and escaped fractions of the incoming particles."""
    incoming = length[is_open].sum()
    deposited = s * (length * arrival)[~is_open].sum() / incoming
    escaped = (length * arrival)[is_open].sum() / incoming
    return deposited, escaped


def trench_case(width, depth, s, level=4):
    nodes, edge, length, face = make_mesh(width, depth, level)
    factor = string_exchange(nodes, face) / length[:, None]
    arrival, _ = solve_gather(factor, face == 0, s)
    deposited, escaped = budget(arrival, length, face == 0, s)
    assert abs(deposited + escaped - 1) < 1e-11
    wall = arrival[face == 1]
    part = len(wall) // 12
    lower = s * 2 * (wall[len(wall) // 2:] * depth / len(wall)).sum() / width
    return dict(dep=deposited, esc=escaped, floor=arrival[face == 2].mean(),
                top=wall[:part].mean(), bottom=wall[-part:].mean(), lower=lower)


def entropy_distance(p, q, mask):
    a, b = p[mask], q[mask]
    return np.sum(a * np.log(a / b) - a + b)


def trace_particles(width, depth, s, number, rng):
    """Follow particles with three-dimensional cosine emission."""
    x, z = width * rng.random(number), np.zeros(number)
    side = np.zeros(number, int)
    escaped = on_floor = on_wall = on_lower = 0
    while len(x):
        normal = np.sqrt(1.0 - rng.random(len(x)))
        along = np.sqrt(1 - normal**2) * np.cos(2 * np.pi * rng.random(len(x)))
        flat = side % 2 == 0
        vx = np.where(flat, along, np.where(side == 3, normal, -normal))
        vz = np.where(flat, np.where(side == 0, normal, -normal), along)
        with np.errstate(divide='ignore'):
            tx = np.where(vx > 0, width - x, x) / np.abs(vx)
            tz = np.where(vz > 0, depth - z, z) / np.abs(vz)
        hit_wall = tx < tz
        t = np.minimum(tx, tz)
        x = np.where(hit_wall, np.where(vx > 0, width, 0.0), x + vx * t)
        z = np.where(hit_wall, z + vz * t, np.where(vz > 0, depth, 0.0))
        side = np.where(hit_wall, np.where(vx > 0, 1, 3), np.where(vz > 0, 2, 0))
        out = side == 0
        stuck = ~out & (rng.random(len(x)) < s)
        escaped += out.sum()
        on_floor += (stuck & (side == 2)).sum()
        on_wall += (stuck & (side != 2)).sum()
        on_lower += (stuck & (side != 2) & (z > depth / 2)).sum()
        keep = ~out & ~stuck
        x, z, side = x[keep], z[keep], side[keep]
    assert escaped + on_floor + on_wall == number
    return (on_floor + on_wall) / number, on_floor / number, on_lower / number


# ---------------------------------------------------------------- inputs
width, depth, sticking = 40.0, 120.0, 0.05          # nm, nm, 1
temperature, mass_u, carrier_u = 450.0, 300.0, 40.0  # K, u, u
p_precursor, p_total = 0.2e-3, 1.0                   # Torr
atom_volume, diameter = 0.012, 0.8                   # nm^3, nm
collision_diameter = 0.6                             # nm, precursor-carrier
print(f"Trench width, depth: {width:.0f}, {depth:.0f} nm; sticking {sticking}")
print(f"Temperature {temperature:.0f} K; masses {mass_u:.0f}, {carrier_u:.0f} u")
print(f"Precursor {p_precursor*1e3:.1f} mTorr; total {p_total:.1f} Torr")
print(f"Volume per molecule {atom_volume} nm^3; diameter {diameter} nm")

# ------------------------------------------- kernel and exact strip factors
distance = 1.7
axial = quad(lambda y: distance**2 / (np.pi * (distance**2 + y**2)**2),
             -np.inf, np.inf)[0]
assert abs(axial - 1 / (2 * distance)) < 1e-9
nodes, edge, length, face = make_mesh(width, depth, 1)
is_open = face == 0
mask = face[:, None] != face[None, :]
exact = string_exchange(nodes, face)
gauss_x, gauss_w = np.polynomial.legendre.leggauss(24)
gauss_x, gauss_w = 0.5 * (gauss_x + 1), 0.5 * gauss_w
quadrature_error = 0.0
for i, j in [(8, 11), (20, 50), (3, 39), (31, 36)]:
    p = nodes[i] + gauss_x[:, None] * edge[i]
    q = nodes[j] + gauss_x[:, None] * edge[j]
    d = q[None, :, :] - p[:, None, :]
    r = np.hypot(d[..., 0], d[..., 1])
    cross_i = np.abs(d[..., 0] * edge[i, 1] - d[..., 1] * edge[i, 0]) / r
    cross_j = np.abs(d[..., 0] * edge[j, 1] - d[..., 1] * edge[j, 0]) / r
    value = gauss_w @ (cross_i * cross_j / (2 * r)) @ gauss_w
    quadrature_error = max(quadrature_error, abs(value / exact[i, j] - 1))
assert quadrature_error < 1e-8
assert np.all(exact[mask] > 0)
assert np.max(np.abs(exact - exact.T)) < 1e-11
assert np.max(np.abs(exact.sum(1) / length - 1)) < 1e-11
print(f"Strips on coarse mesh: {len(length)}")
print(f"String rule vs quadrature, max relative error: {quadrature_error:.1e}")

# ------------------------------------------- approximate matrix and repair
raw = midpoint_factors(nodes, edge, length, face)
raw_exchange = length[:, None] * raw
symmetric = 0.5 * (raw_exchange + raw_exchange.T)
repaired, log_scale, iterations = enforce(symmetric, length)
raw_row = np.max(np.abs(raw.sum(1) - 1))
raw_reciprocity = np.max(np.abs(raw_exchange - raw_exchange.T))
symmetric_row = np.max(np.abs(symmetric.sum(1) / length - 1))
repaired_row = np.max(np.abs(repaired.sum(1) / length - 1))
assert raw_row < 1e-12 and raw_reciprocity > 1e-4 and symmetric_row > 1e-4
assert repaired_row < 1e-11 and np.max(np.abs(repaired - repaired.T)) < 1e-12
assert np.all(repaired >= 0)
print(f"Midpoint rule: row-sum error {raw_row:.1e}")
print(f"Midpoint rule: reciprocity error {raw_reciprocity:.4f} nm")
print(f"After averaging: row-sum error {symmetric_row:.5f}")
print(f"After scaling: row-sum error {repaired_row:.1e}, {iterations} Newton steps")
print(f"Largest scale-factor change: {np.max(np.abs(np.exp(log_scale)-1)):.5f}")

rng = np.random.default_rng(7)
noisy = exact * (1 + 0.3 * rng.uniform(-1, 1, exact.shape))
noisy = 0.5 * (noisy + noisy.T)
noisy_repaired, _, _ = enforce(noisy, length)
for label, before, after in [("midpoint", symmetric, repaired),
                             ("30% noise", noisy, noisy_repaired)]:
    d_before = entropy_distance(exact, before, mask)
    d_after = entropy_distance(exact, after, mask)
    d_move = entropy_distance(after, before, mask)
    assert abs(d_before - d_after - d_move) < 1e-8 * (1 + d_before)
    assert d_after <= d_before + 1e-10
    print(f"Entropy distance, {label}: {d_before:.6f} -> {d_after:.6f} nm")

# ------------------------------------------- particle balance
incoming = length[is_open].sum()
for label, matrix in [("midpoint", raw), ("averaged", symmetric / length[:, None]),
                      ("scaled", repaired / length[:, None]),
                      ("strings", exact / length[:, None])]:
    arrival, emission = solve_gather(matrix, is_open, sticking)
    dep, esc = budget(arrival, length, is_open, sticking)
    defect = 1 - dep - esc
    column = (length @ matrix) / length
    predicted = np.sum(length * emission * (1 - column)) / incoming
    assert abs(defect - predicted) < 1e-11
    if label in ("midpoint", "averaged"):
        assert abs(defect) > 1e-7
    else:
        assert abs(defect) < 1e-11
    if label == "scaled":
        scaled_deposit = dep
    if label == "strings":
        string_deposit = dep
    print(f"{label}: deposited {dep:.6f}, escaped {esc:.6f}, defect {defect:.1e}")
assert abs(scaled_deposit - string_deposit) < 0.01

scatter = solve_scatter(raw, length, is_open, sticking)
scatter_defect = 1 - sum(budget(scatter, length, is_open, sticking))
scatter_zero = solve_scatter(raw, length, is_open, 0.0)
nonuniform = np.max(np.abs(scatter_zero - 1))
fixed_zero = solve_scatter(repaired / length[:, None], length, is_open, 0.0)
assert abs(scatter_defect) < 1e-11 and nonuniform > 1e-4
assert np.max(np.abs(fixed_zero - 1)) < 1e-9
print(f"Emitter form, midpoint rule: balance defect {scatter_defect:.1e}")
print(f"Same at s=0: largest false flux variation {nonuniform:.5f}")

# A distorted matrix can conserve particles and still be wrong.
middle_depth = (nodes + 0.5 * edge)[:, 1]
is_wall = face % 2 == 1
wall_pair = is_wall[:, None] & is_wall[None, :]
damping = np.exp(-4 * np.abs(middle_depth[:, None] - middle_depth) / depth)
distorted, _, _ = enforce(np.where(wall_pair, exact * damping, exact), length)
arrival, _ = solve_gather(distorted / length[:, None], is_open, sticking)
dep, esc = budget(arrival, length, is_open, sticking)
assert abs(dep + esc - 1) < 1e-11 and abs(dep - string_deposit) > 1e-4
print(f"Distorted matrix: deposited {dep:.6f}, defect {1-dep-esc:.1e}")

# ------------------------------------------- refinement and limits
levels = [1, 2, 4, 8]
results = [trench_case(width, depth, sticking, level) for level in levels]
escapes = np.array([item['esc'] for item in results])
assert np.all(np.diff(escapes) > 0)
assert np.all(np.diff(escapes)[1:] < np.diff(escapes)[:-1])
for level, item in zip(levels, results):
    print(f"{68*level} strips: escaped {item['esc']:.8f}")
small = 1e-4
small_ratio = trench_case(width, depth, small)['dep'] / (
    small * (2 * depth + width) / width)
assert abs(small_ratio - 1) < 0.01
direct = quad(lambda q: 0.5 * ((width - q) / np.hypot(width - q, depth)
                               + q / np.hypot(q, depth)), 0, width)[0] / width
aspect = depth / width
assert abs(direct - (np.sqrt(1 + aspect**2) - aspect)) < 1e-10
assert abs(trench_case(width, depth, 1.0)['floor'] - direct) < 1e-10
nodes4, edge4, length4, face4 = make_mesh(width, depth, 4)
factor4 = string_exchange(nodes4, face4) / length4[:, None]
black, _ = solve_gather(factor4, face4 == 0, 1.0)
for index in np.flatnonzero(face4 == 1)[[0, 30, 95]]:
    z0, z1 = nodes4[index, 1], nodes4[index, 1] + length4[index]
    mean = quad(lambda z: 0.5 * (1 - z / np.hypot(z, width)), z0, z1)[0] / (z1 - z0)
    assert abs(mean - black[index]) < 1e-10
print(f"Small-s deposition / uniform-flux law at s=1e-4: {small_ratio:.5f}")

# ------------------------------------------- independent particle tracing
number = 800000
traced = trace_particles(width, depth, sticking, number, rng)
base = results[2]
floor_deposit = sticking * base['floor']
for name, sampled, solved in zip(
        ["total", "floor", "lower half of walls"], traced,
        [base['dep'], floor_deposit, base['lower']]):
    error = np.sqrt(solved * (1 - solved) / number)
    assert abs(sampled - solved) < 4.5 * error + 2e-5
    print(f"Deposit, {name}: solved {solved:.5f}, traced {sampled:.5f} +- {error:.5f}")

# ------------------------------------------- process numbers
print("s: deposited, floor flux, top 10 nm flux, bottom 10 nm flux")
for s in [0.01, 0.05, 0.2, 1.0]:
    c = trench_case(width, depth, s)
    print(f"{s}: {c['dep']:.4f}, {c['floor']:.4f}, {c['top']:.4f}, {c['bottom']:.4f}")
thermal = const.k * temperature
flux = p_precursor * const.torr / np.sqrt(
    2 * np.pi * mass_u * const.atomic_mass * thermal) * 1e-18
field_rate = sticking * flux * atom_volume * 60
print(f"Incoming flux: {flux:.2f} /(nm^2 s)")
print(f"Surface hits per entering molecule: {base['dep']/sticking:.3f}")
print(f"Growth, flat field: {field_rate:.3f} nm/min")
print(f"Growth, top wall: {field_rate*base['top']:.3f} nm/min")
print(f"Growth, bottom wall: {field_rate*base['bottom']:.3f} nm/min")
print(f"Growth, floor: {field_rate*base['floor']:.3f} nm/min")
closing = width / 2 / (field_rate * base['top'])
gap = width * (1 - base['bottom'] / base['top'])
print(f"Frozen-flux closing at the average top-wall flux: {closing:.2f} min; gap below {gap:.2f} nm")

# ------------------------------------------- neglected effects
for narrow in [20.0, 10.0]:
    c = trench_case(narrow, depth, sticking)
    assert c['bottom'] / c['top'] < base['bottom'] / base['top']
    print(f"Width {narrow:.0f} nm: floor flux {c['floor']:.4f}, "
          f"bottom/top {c['bottom']/c['top']:.4f}")
finite = trench_case(width - diameter, depth, sticking)
print(f"Finite molecule: floor flux change {finite['floor']/base['floor']-1:.2%}")
density = p_total * const.torr / thermal
free_path = 1e6 / (density * np.pi * (collision_diameter * 1e-9)**2
                   * np.sqrt(1 + mass_u / carrier_u))
print(f"Mean free path (collision diameter {collision_diameter} nm): "
      f"{free_path:.1f} um; depth/path {depth*1e-3/free_path:.4f}")
spacing, attempt = 0.25, 1e13
layer_time = 1 / (spacing**2 * sticking * flux)
print(f"Site spacing {spacing} nm, attempts {attempt:.0e} /s, "
      f"layer time {layer_time:.2f} s")
for barrier in [0.9, 0.7]:
    hop = attempt * np.exp(-barrier * const.e / thermal)
    spread = np.sqrt(0.25 * spacing**2 * hop * layer_time)
    print(f"Diffusion length, barrier {barrier} eV: {spread:.1f} nm")
print(f"Residence time for 10% site blocking, if each molecule blocks a single site: {0.1*layer_time:.3f} s")
print("ALL CHECKS PASSED")
```

Printed output:

```
Trench width, depth: 40, 120 nm; sticking 0.05
Temperature 450 K; masses 300, 40 u
Precursor 0.2 mTorr; total 1.0 Torr
Volume per molecule 0.012 nm^3; diameter 0.8 nm
Strips on coarse mesh: 68
String rule vs quadrature, max relative error: 9.7e-14
Midpoint rule: row-sum error 2.2e-16
Midpoint rule: reciprocity error 0.1158 nm
After averaging: row-sum error 0.01880
After scaling: row-sum error 4.4e-16, 3 Newton steps
Largest scale-factor change: 0.01823
Entropy distance, midpoint: 0.034483 -> 0.026077 nm
Entropy distance, 30% noise: 2.623676 -> 2.399654 nm
midpoint: deposited 0.258147, escaped 0.741584, defect 2.7e-04
averaged: deposited 0.258309, escaped 0.741655, defect 3.6e-05
scaled: deposited 0.258187, escaped 0.741813, defect 2.2e-16
strings: deposited 0.258185, escaped 0.741815, defect 2.3e-14
Emitter form, midpoint rule: balance defect 2.2e-16
Same at s=0: largest false flux variation 0.04234
Distorted matrix: deposited 0.251456, defect 1.1e-16
68 strips: escaped 0.74181476
136 strips: escaped 0.74184977
272 strips: escaped 0.74185854
544 strips: escaped 0.74186073
Small-s deposition / uniform-flux law at s=1e-4: 0.99928
Deposit, total: solved 0.25814, traced 0.25756 +- 0.00049
Deposit, floor: solved 0.03604, traced 0.03629 +- 0.00021
Deposit, lower half of walls: solved 0.10388, traced 0.10355 +- 0.00034
s: deposited, floor flux, top 10 nm flux, bottom 10 nm flux
0.01: 0.0653, 0.9280, 0.9648, 0.9178
0.05: 0.2581, 0.7208, 0.8602, 0.6814
0.2: 0.5917, 0.3979, 0.6757, 0.3134
1.0: 1.0000, 0.1623, 0.4384, 0.0278
Incoming flux: 191.21 /(nm^2 s)
Surface hits per entering molecule: 5.163
Growth, flat field: 6.884 nm/min
Growth, top wall: 5.921 nm/min
Growth, bottom wall: 4.690 nm/min
Growth, floor: 4.962 nm/min
Frozen-flux closing at the average top-wall flux: 3.38 min; gap below 8.31 nm
Width 20 nm: floor flux 0.4841, bottom/top 0.5578
Width 10 nm: floor flux 0.2302, bottom/top 0.2726
Finite molecule: floor flux change -0.78%
Mean free path (collision diameter 0.6 nm): 14.1 um; depth/path 0.0085
Site spacing 0.25 nm, attempts 1e+13 /s, layer time 1.67 s
Diffusion length, barrier 0.9 eV: 4.7 nm
Diffusion length, barrier 0.7 eV: 61.5 nm
Residence time for 10% site blocking, if each molecule blocks a single site: 0.167 s
ALL CHECKS PASSED
```
